Appendix: Stick-slip threshold of the Prandtl-Tomlinson model

Conventions. A tip with coordinate x is coupled by a spring of stiffness k > 0 to a support at X = vt, with v > 0. The total potential energy is

V(x, X) = −(E₀/2) cos(2πx/a) + (k/2)(x − X)²,

where a is the period of the surface potential and E₀ > 0 its peak-to-valley height. The lateral force is F = k(X − x), positive when the spring pulls the tip forward. The temperature is zero and the motion is quasistatic: the tip rests in a local minimum of V until that minimum disappears, and after a slip it comes to rest before X has changed. The run starts from the relaxed state x = X = 0. Stick-slip means that the rest position of the tip jumps by a finite distance at some value of X. The control parameter is

η = 2π²E₀/(ka²).


Problem 1. Force balance in reduced form

Write the equilibrium condition and the stability condition in terms of η and the phases θ = 2πx/a and φ = 2πX/a.

Solution. The first derivative of the energy is

∂V/∂x = (πE₀/a) sin(2πx/a) − k(X − x).

At equilibrium it vanishes, so the lateral force equals

F = (πE₀/a) sin θ.

Multiplying the balance by 2π/(ka) gives

g(θ) = φ, with g(θ) = θ + η sin θ.

The second derivative is

∂²V/∂x² = k(1 + η cos θ) = k g′(θ).

An equilibrium with g′(θ) > 0 is therefore a minimum, and one with g′(θ) < 0 is a maximum. In units of ka²/(4π²) the energy reads

U(θ, φ) = −η cos θ + (θ − φ)²/2,

and its slope is ∂U/∂θ = g(θ) − φ. In these variables η is the one remaining parameter of the energy.


Problem 2. The threshold

Show that the tip jumps if and only if η > 1, and find where the jump starts.

Solution. For η < 1 the derivative g′ = 1 + η cos θ is positive at every θ. For η = 1 it vanishes at isolated points and is positive elsewhere. In both cases g increases strictly and without bound, so each φ has one equilibrium θ, which is a continuous function of φ. The tip follows the support without a jump.

For η > 1 the derivative g′ vanishes first at

θₛ = arccos(−1/η), with π/2 < θₛ < π.

Starting from θ = 0, the tip stays in its minimum while φ grows to

φₛ = g(θₛ) = arccos(−1/η) + √(η² − 1).

Between θₛ and 2π − θₛ the function g decreases. Just above φₛ the slope g(θ) − φ is thus negative at every θ from 0 to 2π − θₛ, and the tip is driven forward through this whole interval. Its next resting place lies beyond 2π − θₛ, so the jump is longer than 2(π − θₛ), which is a finite phase for η > 1. Stick-slip therefore appears if and only if η > 1.

At the start of the slip sin θₛ = √(1 − 1/η²), and the lateral force is

Fₛ = (πE₀/a) √(1 − 1/η²).


Problem 3. Initial slope and maximum force

Find the slope dF/dX at the relaxed start and the largest equilibrium force.

Solution. Along a branch of minima F and X are both functions of θ. With πE₀/a = kηa/(2π), their derivatives are

dF/dθ = (ka/2π) η cos θ and dX/dθ = (a/2π)(1 + η cos θ).

The quotient is

dF/dX = k η cos θ/(1 + η cos θ) = k[1 − 1/(1 + η cos θ)].

At θ = 0 this becomes

(dF/dX)₀ = kη/(1 + η).

Since the bracket increases with cos θ wherever 1 + η cos θ > 0, this initial slope is also the largest slope on the branch. It has the form of two springs in series: one has stiffness k, and the other has stiffness kη = 2π²E₀/a², the curvature of the surface potential at its minimum.

The equilibrium force (πE₀/a) sin θ cannot exceed

Fₘₐₓ = πE₀/a.

The tip reaches this value at θ = π/2, that is at x = a/4. For η ≤ 1 it passes this point because it follows the support through all phases. For η > 1 it passes the point because θₛ > π/2. The force maximum thus precedes the slip, and Fₛ is smaller than Fₘₐₓ.


Problem 4. Where a slip can end

For η > 1, count the minima in which the tip can come to rest after a slip, and find the value of η above which a slip over two periods has a resting place.

Solution. The minima lie on branches θ = 2πn + ψ, with integer n and |ψ| < θₛ. On branch n the balance reads g(ψ) = φ − 2πn. Since g(ψ) increases from −φₛ to φₛ, branch n offers a minimum as long as |φ − 2πn| < φₛ. The tip leaves branch 0 at φ = φₛ. The minima then present satisfy |φₛ − 2πn| < φₛ, or

0 < n < φₛ/π.

Differentiation of φₛ gives

dφₛ/dη = √(η² − 1)/η > 0,

and φₛ = π at η = 1. Hence φₛ > π for every η > 1, and the minimum n = 1 is available. The minimum n = 2 is available if and only if φₛ > 2π.

With u = √(η² − 1) one has arccos(−1/η) = π − arctan u, so that

φₛ = π + u − arctan u.

The condition φₛ = 2π becomes u − arctan u = π. Its solution is the root of tan u = u between π and 3π/2, u = 4.4934. The threshold for two periods is

η₂ = √(1 + u²) = 4.60.

In the same way the minimum n = 3 appears when u − arctan u = 2π, at η₃ = 7.79. For 1 < η ≤ η₂ each slip advances the tip by one branch, whatever the damping that brings it to rest.

After a slip by n branches the next stick phase begins at ψₙ, defined by

g(ψₙ) = φₛ − 2πn, |ψₙ| < θₛ.

Because θₛ < π and √(η² − 1) < η, the right side is smaller than η − π and hence smaller than g(π/2) = η + π/2. So ψₙ < π/2, and every stick phase passes through Fₘₐₓ. For η < η₂ one has φₛ < 2π and ψ₁ < 0: each stick phase then begins at a negative force and passes through F = 0, where its slope is kη/(1 + η).


Problem 5. Double slips can occur

A minimum at n = 2 is a place to rest, but the tip must also reach it. Let the tip have a mass and a viscous drag −Γ dx/dt with Γ > 0. Show that for η₂ < η < η₃ there are values of Γ for which the slip covers two branches.

Solution. Between the minima n = 1 and n = 2 lies a maximum of U at a phase θ_b, with 2π + θₛ < θ_b < 4π − θₛ. Its mirror image about 2π is θ_m = 4π − θ_b, which lies between θₛ and 2π − θₛ. The cosine has the same value at both phases, so at φ = φₛ

U(θ_m) − U(θ_b) = 2(θ_b − 2π)(φₛ − 2π) > 0.

From θₛ to θ_m the energy falls, because its slope g(θ) − φₛ is negative there. Therefore

U(θₛ) > U(θ_m) > U(θ_b).

The barrier is lower than the starting point. By energy conservation an undamped tip, released at rest just past the loss of its minimum, crosses the barrier, and by continuity so does a weakly damped one. In the limit of large Γ the velocity follows −∂V/∂x, and the tip stops at n = 1. There is thus a smallest Γ at which the tip fails to cross.

Just below this value the tip crosses with as little speed as desired. It then enters the well n = 2. For η < η₃ no further minimum follows, so V rises on the far side and turns the tip back. The drag has meanwhile removed a finite energy, more than the small kinetic energy at the crossing, so the tip cannot return over the barrier. It comes to rest at n = 2. Double slips are therefore possible above η₂, and the drag decides whether they happen.


Problem 6. Mean friction

Calculate the mean of F over the support travel for η ≤ 1, and for η > 1 when each slip advances the tip by the same number n of branches.

Solution. In units of ka/(2π) the equilibrium force is η sin θ, and dφ = (1 + η cos θ) dθ. For η ≤ 1 one period of the support corresponds to one period of the tip, and

⟨F⟩ = (ka/2π)(1/2π) ∫ η sin θ (1 + η cos θ) dθ = 0,

with the integral taken from −π to π. The integrand is odd, so the mean quasistatic friction vanishes even though the force itself oscillates with the amplitude πE₀/a.

For η > 1 a stick phase runs from ψₙ to θₛ, and the support travels the distance na between slips. The slip itself takes place at fixed X and adds nothing to the integral over X. An antiderivative of the integrand is

w(ψ) = −η cos ψ + (η²/2) sin²ψ.

At the slip w(θₛ) = (η² + 1)/2, which gives

⟨F⟩ = (ka/2π) [(η² + 1)/2 − w(ψₙ)]/(2πn).

The function w is even and increases with |ψ| up to θₛ. As |ψₙ| < θₛ, the bracket is positive and so is the mean friction.

The bracket has a direct meaning. At equilibrium θ − φ = −η sin θ, so w equals the reduced energy U of the resting tip. The formula thus states that the work of the support per cycle, na⟨F⟩, equals the energy V lost in the slip.


Problem 7. Graphite (0001)

A tip slides on graphite (0001) along a straight line parallel to a shortest in-plane lattice translation. The lattice constant is a = 2.461 Å (300 K; compiled value listed by Wikipedia). The lateral stiffness is assumed to be k = 3 N/m, and the surface potential along the line is modelled by the cosine with three assumed heights: E₀ = 0.04 eV (case A), 0.2 eV (case B) and 0.3 eV (case C). Find the regime and the forces in each case.

Solution. The condition η > 1 is equivalent to E₀ > ka²/(2π²). With the given a and the assumed k, stick-slip requires

E₀ > 0.0575 eV,

and a resting place for double slips requires

E₀ > η₂ka²/(2π²) = 0.264 eV.

Case A lies below the first threshold, case B between the two, and case C above the second. The formulas of Problems 1 and 3 give:

Case A: η = 0.696, Fₘₐₓ = 0.0818 nN, initial slope 1.23 N/m.
Case B: η = 3.48, Fₘₐₓ = 0.409 nN, initial slope 2.33 N/m.
Case C: η = 5.22, Fₘₐₓ = 0.614 nN, initial slope 2.52 N/m.

In case A the tip moves without jumps and the mean quasistatic friction is zero.

In case B it slips by one period at a time. The slip starts at the force Fₛ = 0.392 nN, after the maximum has been passed. The next stick phase begins at ψ₁ = −0.244 rad, and Problem 6 gives the mean friction ⟨F⟩ = 0.179 nN.

In case C the parameter lies between η₂ and η₃, so slips by one or by two periods are possible. If every slip covers one period, ⟨F⟩ = 0.359 nN. If every slip covers two periods, ⟨F⟩ = 0.0563 nN. The longer slips give the smaller mean friction here, although the maximum force is the same. These forces belong to the model with its assumed k and E₀.


Problem 8. Reading η from a force trace on graphite

On the same surface and along the same direction, a quasistatic trace has the maximum force Fₘₐₓ = 0.5 nN and the slope s = 2.5 N/m where the force passes through zero in a stick phase. Neither k nor E₀ is known. Find η, k and E₀ within the model, and state the regime.

Solution. From Fₘₐₓ = πE₀/a and the definition of η,

kη = 2πFₘₐₓ/a.

Inserting this in s = kη/(1 + η) gives

η = 2πFₘₐₓ/(as) − 1.

The two readings and the lattice constant yield η = 4.11. The height of the potential and the stiffness follow as

E₀ = aFₘₐₓ/π = 0.244 eV,
k = 2πFₘₐₓ/(aη) = 3.11 N/m.

The stiffness k is larger than the slope s by the factor (1 + η)/η. Since η lies between 1 and η₂ = 4.60, the tip performs stick-slip motion, and each slip covers one lattice period. The slip begins when the force has fallen from its maximum to

Fₛ = Fₘₐₓ √(1 − 1/η²) = 0.485 nN.

In terms of the trace alone, the stick-slip condition η > 1 reads s < πFₘₐₓ/a. For the given maximum force this limit is 6.38 N/m, and the slope of the trace lies below it.